# Nyquist noise of a Drude conductor from carrier kinetics

**Student:** A resistor at temperature $T$ has a voltage noise $4k_BTR$ per hertz. That formula contains no electrons. How can moving electrons produce it?

**Lecturer:** By a sum over their velocities. The material constants then combine into the resistance. These are the premises.

1. A bar of length $L$ and cross-section $A$ has planar contacts at $x=0$ and $x=L$. No electric flux leaves through its side walls, and its permittivity $\varepsilon$ is constant.
2. It holds $N$ electrons of charge $-e$ (with $e>0$) and scalar effective mass $m$, uniformly distributed over fixed donors that neutralise them. They move classically and independently, and feel only the uniform field set by the contact voltage.
3. Each electron collides at random with probability $dt/\tau$ in a time $dt$, whatever its velocity. A collision replaces its velocity by a fresh one, drawn from the Maxwell distribution at $T$.
4. When an electron leaves at one contact, another enters at the opposite contact at the same instant with the same velocity. So $N$ stays fixed and no velocity record is interrupted.

Current counts as positive along $+x$ in the bar, and $v$ means the $x$ component of velocity.

## What the ammeter registers

**Student:** I object at the first step. An electron in the middle of the bar has not reached a contact. Why should the ammeter notice it?

**Lecturer:** Because its charge induces charge on the contacts, and that induced charge changes as it moves. Place a charge $q$ at $x$, with both contacts at zero potential. Let $Q_L$ be the charge induced on the contact at $x=L$. For comparison, remove $q$ and put that contact at potential $U$, the other at zero. The potential at $x$ is then $Ux/L$. Green's reciprocity theorem for the two situations gives

$$Q_L U+q\,\frac{Ux}{L}=0,\qquad Q_L=-\frac{qx}{L}.$$

If $q$ moves with velocity $v$, then $dQ_L/dt=-qv/L$, so a current $qv/L$ flows from this contact into the external wire. A constant voltage adds a constant charge to the contacts, which contributes no current. Summing over electrons, with $q=-e$, we get the Ramo current

$$I(t)=-\frac{e}{L}\sum_{i=1}^{N}v_i(t).$$

**Student:** And if one charge crosses the whole bar?

**Lecturer:** Then $\int (qv/L)\,dt=q$. One full crossing delivers one charge, spread over the time of the crossing.

## How long a velocity is remembered

**Student:** In equilibrium the mean of $I$ is zero. What do we calculate?

**Lecturer:** Its correlation function. Short the contacts, so that there is no field. The Maxwell distribution gives $\langle v\rangle=0$ and

$$\langle v^2\rangle=\sqrt{\frac{m}{2\pi k_BT}}\int_{-\infty}^{\infty}v^2e^{-mv^2/2k_BT}\,dv=\frac{k_BT}{m}.$$

Now take two times separated by $s>0$. Let $P(s)$ be the probability that no collision occurs between them. Premise 3 gives $dP/ds=-P/\tau$ with $P(0)=1$, hence $P(s)=e^{-s/\tau}$. Without a collision the velocity is unchanged, and the product of the two velocities is $v^2$. With at least one collision the later velocity is independent of the earlier one and has mean zero, so the average product vanishes. Therefore

$$\langle v(t)v(t+s)\rangle=\frac{k_BT}{m}\,e^{-|s|/\tau}.$$

The absolute value covers negative $s$, because in a stationary state exchanging the two times changes nothing.

**Student:** You used the fact that the collision rate does not depend on $v$.

**Lecturer:** Yes. Without it, $P$ would depend on the initial velocity, and I could not factor the average into $\langle v^2\rangle$ and one exponential.

**Student:** The sum squared contains $N^2$ terms. Why does the noise not grow as $N^2$?

**Lecturer:** Write out the double sum. For $i\neq j$ independence gives $\langle v_i(t)v_j(t+s)\rangle=\langle v_i\rangle\langle v_j\rangle=0$. The $N$ diagonal terms remain:

$$K_I(s)=\langle I(t)I(t+s)\rangle=\frac{Ne^2}{L^2}\,\frac{k_BT}{m}\,e^{-|s|/\tau}.$$

The sign of the electron charge has dropped out, because it enters squared.

## From correlation to spectrum

**Student:** Some texts have a factor 2 where others have 4. Which convention is this?

**Lecturer:** A one-sided spectral density: $f$ runs from zero to infinity, and

$$\langle I^2\rangle=\int_0^\infty S_I(f)\,df.$$

The current is stationary and $K_I$ is integrable, so the Wiener–Khintchine theorem applies. With $\omega=2\pi f$ it reads, in this convention,

$$S_I(f)=2\int_{-\infty}^{\infty}K_I(s)\cos(\omega s)\,ds=4\int_0^\infty K_I(s)\cos(\omega s)\,ds.$$

The integral needed is

$$\int_0^\infty e^{-s/\tau}\cos(\omega s)\,ds=\mathrm{Re}\,\frac{1}{1/\tau-i\omega}=\frac{\tau}{1+\omega^2\tau^2},$$

and so

$$S_I(f)=4k_BT\,\frac{Ne^2\tau}{mL^2}\,\frac{1}{1+\omega^2\tau^2}.$$

**Student:** Let me test the 4. Integrating over $f$, I need $\int_0^\infty df/(1+\omega^2\tau^2)=1/(4\tau)$. That leaves $Ne^2k_BT/(mL^2)$.

**Lecturer:** Which is $K_I(0)=\langle I^2\rangle$, as the convention demands.

## The conductance, from the same collisions

**Student:** Now you will say that the middle factor is the conductance. Isn't that importing Ohm's law?

**Lecturer:** We calculate it from the same premises. Let $V$ be the potential at $x=0$ minus that at $x=L$. The field along $+x$ is $E=V/L$, and each electron accelerates at $-eE/m$ between collisions. Let $u$ be the mean velocity. In a time $dt$ a fraction $dt/\tau$ of the electrons collides, and their mean velocity is reset from $u$ to zero. Hence

$$\frac{du}{dt}=-\frac{u}{\tau}-\frac{eV}{mL}.$$

For a voltage proportional to $e^{i\omega t}$, the steady solution has complex amplitude

$$u=-\frac{e\tau}{mL}\,\frac{V}{1+i\omega\tau}.$$

The mean Ramo current is $-eNu/L$. Dividing by $V$ gives the admittance of the carriers,

$$Y_c(\omega)=\frac{G}{1+i\omega\tau},\qquad G=\frac{Ne^2\tau}{mL^2}.$$

With electron density $n=N/(AL)$ and mobility $\mu=e\tau/m$, this is $G=ne\mu A/L$, the Drude conductance. Its real part is $G/(1+\omega^2\tau^2)$, so

$$\boxed{S_I(f)=\frac{4k_BTG}{1+\omega^2\tau^2}=4k_BT\,\mathrm{Re}\,Y_c(\omega)}$$

**Student:** So one $\tau$ does two jobs. It sets how long a thermal velocity is remembered, and how long a field can accelerate an electron.

**Lecturer:** Both follow from the survival probability $e^{-s/\tau}$. That is why the factor $Ne^2\tau/(mL^2)$ appears in both calculations.

## Opening the circuit

**Student:** For the voltage noise, may I multiply by $R^2$, where $R=1/G$?

**Lecturer:** At $\omega=0$, yes. At other frequencies the fluctuating voltage acts back on the electrons through $Y_c$, so we need the impedance. The collision process is independent of velocity, so each velocity is its field-free value plus the velocity gained from the field since the last collision. I replace the sum of these gains by its mean, $Y_cV$ in terms of current. What I drop is a product of two fluctuations, the random collision times and $V$, and I keep linear terms.

Let $I_n$ be the field-free current noise. For the moment, count the carrier current alone. An open circuit requires $I_n+Y_cV=0$, so $V=-I_n/Y_c$. With $Z_c=1/Y_c$,

$$S_V=|Z_c|^2S_I=4k_BT\,\frac{\mathrm{Re}\,Y_c}{|Y_c|^2}=4k_BT\,\mathrm{Re}\,Z_c.$$

The last step uses $1/Y_c=Y_c^*/|Y_c|^2$. Here $Z_c=R(1+i\omega\tau)$: a resistance $R$ in series with an inductance $R\tau$ that comes from the electrons' inertia. Its real part is $R$, and

$$S_V=4k_BTR.$$

**Student:** The current noise falls off at high frequency, but the voltage noise does not?

**Lecturer:** In the carrier branch, $|Z_c|^2=R^2(1+\omega^2\tau^2)$ cancels the fall of $S_I$.

**Student:** Then I refuse the result. A constant $S_V$ integrated over all frequencies gives an infinite mean square voltage across a finite bar.

**Lecturer:** Your objection is correct, and it shows what is missing. A changing voltage also drives a displacement current between the contacts. Under short circuit $V$ was constant, so this current vanished and $S_I$ stands. In an open circuit it must be counted. Premise 1 gives the capacitance $C=\varepsilon A/L$, and the balance becomes

$$I_n+Y_cV+i\omega CV=0.$$

The full admittance is $Y=Y_c+i\omega C$. The added term is imaginary, so $\mathrm{Re}\,Y=\mathrm{Re}\,Y_c$, and the same algebra gives, with $Z=1/Y$,

$$S_V=|Z|^2\,4k_BT\,\mathrm{Re}\,Y=4k_BT\,\mathrm{Re}\,Z.$$

Define $\tau_d=RC$. Since $R=L/(\sigma A)$ with $\sigma=ne\mu$, this is the dielectric relaxation time $\varepsilon/\sigma$. Then

$$Z=\frac{R(1+i\omega\tau)}{1-\omega^2\tau\tau_d+i\omega\tau_d}.$$

Multiply numerator and denominator by the conjugate of the denominator. The real part of the new numerator is $R[(1-\omega^2\tau\tau_d)+\omega^2\tau\tau_d]=R$, so

$$\boxed{S_V(f)=4k_BT\,\mathrm{Re}\,Z=\frac{4k_BTR}{(1-\omega^2\tau\tau_d)^2+\omega^2\tau_d^2}}$$

For $\omega\to0$ this tends to $4k_BTR$. Setting $C=0$, hence $\tau_d=0$, recovers the flat spectrum of the carrier branch.

## Is the mean square voltage finite now?

**Student:** At large $\omega$ the denominator grows as $\omega^4$, so the integral converges. To what?

**Lecturer:** Call the denominator $D(\omega)$ and put $p=\tau\tau_d$. We need $J=\int_0^\infty d\omega/D(\omega)$. Substituting $\omega\to1/(p\omega)$ turns it into $J=\int_0^\infty p\omega^2\,d\omega/D(\omega)$. The average of the two forms is

$$J=\frac12\int_0^\infty\frac{1+p\omega^2}{D(\omega)}\,d\omega.$$

Now let $y=p\omega-1/\omega$, which runs from $-\infty$ to $\infty$. Then $dy=(1+p\omega^2)\,d\omega/\omega^2$ and $D/\omega^2=y^2+\tau_d^2$. So

$$J=\frac12\int_{-\infty}^{\infty}\frac{dy}{y^2+\tau_d^2}=\frac{\pi}{2\tau_d}.$$

With $df=d\omega/2\pi$,

$$\langle V^2\rangle=\frac{4k_BTR}{2\pi}\,\frac{\pi}{2\tau_d}=\frac{k_BTR}{\tau_d}=\frac{k_BT}{C}.$$

**Student:** So $\tfrac12C\langle V^2\rangle=\tfrac12k_BT$. That is equipartition for the energy of the capacitor, and $\tau$ has disappeared.

**Lecturer:** And we did not put equipartition of the capacitor energy into the derivation. We put in Maxwellian electron velocities.

## A silicon bar

**Student:** Give me numbers for an n-type silicon bar of 1000 Ω at 300 K.

**Lecturer:** For the static dielectric constant I take the compiled value 11.7 (300 K, listed by Ioffe Institute). The other parameters are assumed for a model bar: length 0.1 mm, electron density 10¹⁶ cm⁻³, effective mass 0.26 free-electron masses, and collision time 0.2 ps.

The mobility $e\tau/m$ is 1350 cm²/(V s). The required resistance fixes the cross-section, $A=L/(ne\mu R)$, at 4.61 × 10⁻⁴ mm², and the bar contains $N=nAL$ = 4.61 × 10⁸ electrons. At low frequency the two spectral densities are:

| Quantity | Formula | Value |
|---|---|---|
| Short-circuit current noise | $4k_BT/R$ | 1.66 × 10⁻²³ A²/Hz |
| Open-circuit voltage noise | $4k_BTR$ | 1.66 × 10⁻¹⁷ V²/Hz |

**Student:** And what would a meter with a finite bandwidth read?

**Lecturer:** Take an ideal noiseless voltmeter that draws no current and passes frequencies from zero to $B$ = 1 MHz. The capacitance of the bar is 4.78 × 10⁻¹⁶ F, which makes $\tau_d$ equal to 0.478 ps. At the upper band edge $\omega\tau$ is 1.26 × 10⁻⁶ and $\omega\tau_d$ is 3.00 × 10⁻⁶. These enter $D$ through their product and through squares, so I set $D=1$ throughout the band. The root-mean-square voltage is then $\sqrt{4k_BTRB}$ = 4.07 × 10⁻⁶ V.

**Student:** Where would I see that the electrons have a collision time?

**Lecturer:** In this model the short-circuit current noise falls to half its low-frequency value at $f=1/(2\pi\tau)$, which is 0.796 THz. At the same frequency the open-circuit voltage noise is 0.131 times its low-frequency value, whereas the carrier branch without capacitance would give a factor of 1. Over all frequencies the root-mean-square open-circuit voltage is $\sqrt{k_BT/C}$ = 2.94 mV.

**Student:** So if I know $R$, $T$ and $B$, the band reading tells me nothing further about $m$, $\tau$ or $n$.

**Lecturer:** Within that band, yes: they enter $4k_BTR$ only through $R$. Near $1/(2\pi\tau)$ the current spectrum depends on $\tau$ separately, through $\mathrm{Re}\,Y_c$.